\section*{Office hours: second-harmonic patterns of hBN layers and twisted stacks}

\textbf{Lecturer.} Take one layer of hBN as a planar honeycomb, boron on one sublattice and nitrogen on the other. Let $z$ be the normal and let $y$ point along a bond from a boron atom to a neighbouring nitrogen atom. That is an armchair direction, and $x$ is then a zigzag direction. The point group $D_{3h}$ is generated by the rotation through $2\pi/3$ about $z$ and the reflections $x\to-x$ and $z\to-z$.

The pump arrives along the normal with field $\mathrm{Re}[\mathbf E e^{-i\omega t}]$. The layer responds locally, in the electric-dipole approximation, with a sheet polarisation $\mathrm{Re}[\mathbf P e^{-2i\omega t}]$, where
\begin{equation}
P_i=\sum_{jk}\chi_{ijk}E_jE_k ,\qquad \chi_{ijk}=\chi_{ikj}.
\end{equation}
Constant prefactors are absorbed in $\chi$. The symmetry in $j,k$ costs nothing, because $E_jE_k$ is symmetric.

\textbf{Student.} With in-plane indices that is still eight elements. You want to end with one number?

\textbf{Lecturer.} Yes, by symmetry. The reflection $z\to-z$ leaves the in-plane field alone but reverses $P_z$, so $P_z=0$. The reflection $x\to-x$ removes every element with an odd number of indices $x$. What remains is
\begin{equation}
P_y=aE_y^2+bE_x^2,\qquad P_x=2c\,E_xE_y,
\end{equation}
with $a=\chi_{yyy}$, $b=\chi_{yxx}$ and $c=\chi_{xxy}=\chi_{xyx}$.

Now use the rotation. A unit field along $y$ gives $\mathbf P=(0,a)$. Turn the field counterclockwise through $2\pi/3$, to $(-\sqrt3/2,-1/2)$. The crystal looks the same, so $\mathbf P$ must turn with the field, to $a(-\sqrt3/2,-1/2)$. Inserting the turned field in the general form gives
\begin{equation}
\frac a4+\frac{3b}4=-\frac a2,\qquad \frac{\sqrt3}{2}\,c=-\frac{\sqrt3}{2}\,a .
\end{equation}
Hence $b=c=-a$. Writing $\chi=a$,
\begin{equation}
\chi_{yyy}=-\chi_{yxx}=-\chi_{xxy}=-\chi_{xyx}=\chi ,
\end{equation}
\begin{equation}
P_x=-2\chi E_xE_y,\qquad P_y=\chi(E_y^2-E_x^2).
\end{equation}

\textbf{Student.} You tried one field direction. Perhaps another direction forces $\chi=0$ as well.

\textbf{Lecturer.} A fair objection. Combine the two components:
\begin{equation}
P_x-iP_y=i\chi(E_x+iE_y)^2,\qquad P_x+iP_y=-i\chi(E_x-iE_y)^2 .
\end{equation}
Expanding the squares confirms both. Rotate the field through $\beta$. Then $E_x+iE_y$ gains a factor $e^{i\beta}$, so the right side of the first equation gains $e^{2i\beta}$. A polarisation that turns along gains $e^{-i\beta}$ on the left. The factors agree if $e^{3i\beta}=1$, which holds for $\beta=2\pi/3$. The second equation works in the same way with the opposite signs in the exponents. So every field direction passes, and symmetry leaves $\chi$ free.

\subsection*{Linear polarisation}

\textbf{Student.} What do I see when I turn the pump polarisation?

\textbf{Lecturer.} Measure $\theta$ counterclockwise from $y$, so that $\mathbf E=E_0\mathbf e$ with $\mathbf e=(-\sin\theta,\cos\theta)$. Then
\begin{equation}
\mathbf P=\chi E_0^2(\sin2\theta,\cos2\theta).
\end{equation}
Project on $\mathbf e$ and on the perpendicular unit vector $\mathbf e_\perp=(-\cos\theta,-\sin\theta)$:
\begin{align}
\mathbf e\cdot\mathbf P&=\chi E_0^2(\cos\theta\cos2\theta-\sin\theta\sin2\theta)=\chi E_0^2\cos3\theta,\\
\mathbf e_\perp\cdot\mathbf P&=-\chi E_0^2(\cos\theta\sin2\theta+\sin\theta\cos2\theta)=-\chi E_0^2\sin3\theta .
\end{align}
As a further premise, let the optics between layer and detector act equally on both in-plane components. The detected intensity is then $K|\mathbf P|^2$ with a constant $K$, and
\begin{equation}
I_\parallel=I_0\cos^2 3\theta,\qquad I_\perp=I_0\sin^2 3\theta,\qquad I_0=K|\chi|^2E_0^4 .
\end{equation}

\textbf{Student.} The crystal is threefold, but $\cos^2 3\theta$ has six lobes. Something has been lost.

\textbf{Lecturer.} A sign has been lost. Increasing $\theta$ by $\pi/3$ reverses $\cos3\theta$, and squaring hides that. The pattern therefore fixes the armchair axis but not which way the boron-to-nitrogen arrow points. Without an analyser the two intensities add to $I_0$, and the dependence on $\theta$ disappears too.

\subsection*{Circular polarisation}

\textbf{Student.} And a circular pump?

\textbf{Lecturer.} Define $\mathbf e_\pm=(1,\pm i)/\sqrt2$ and components $E_\pm=(E_x\mp iE_y)/\sqrt2$, and likewise $P_\pm$. With our time factor, $\mathbf e_+$ rotates counterclockwise as seen from $+z$. The combined equations become
\begin{equation}
P_+=i\sqrt2\,\chi E_-^2,\qquad P_-=-i\sqrt2\,\chi E_+^2 .
\end{equation}
A pump that rotates one way produces a second harmonic that rotates the other way.

\textbf{Student.} So the handedness flips in reflection as well?

\textbf{Lecturer.} The rotation about the fixed $z$ axis flips in both cases. Helicity refers to the direction of travel. In transmission that direction is unchanged, so the helicity is opposite to the pump's. In reflection the direction reverses as well, and the two reversals cancel.

\subsection*{A twisted stack}

\textbf{Student.} Now put a second layer on top at an angle. Surely the intensities add?

\textbf{Lecturer.} The fields add first. Assume that each layer keeps its own tensor, that all layers see the same pump, and that propagation through the stack adds no phase or attenuation. Let the arrow of a layer stand at an angle $\varphi$ from $y$. To find its response, rotate the field back by $\varphi$, apply the tensor, and rotate the result forward:
\begin{equation}
P_x-iP_y=e^{-i\varphi}\,i\chi\left[e^{-i\varphi}(E_x+iE_y)\right]^2=i\chi e^{-3i\varphi}(E_x+iE_y)^2 .
\end{equation}
Similarly, $P_x+iP_y=-i\chi e^{3i\varphi}(E_x-iE_y)^2$.

Place layer 1 at $\varphi=0$ and layer 2 at the twist angle $\varphi=\alpha$, with susceptibilities $\chi_1$ and $\chi_2$. For any field,
\begin{equation}
|\mathbf P|^2=\tfrac12\left(|P_x-iP_y|^2+|P_x+iP_y|^2\right),
\end{equation}
and for a linear pump $|E_x\pm iE_y|=E_0$. Therefore
\begin{equation}
|\mathbf P|^2=\frac{E_0^4}{2}\left(|\chi_1+\chi_2e^{-3i\alpha}|^2+|\chi_1+\chi_2e^{3i\alpha}|^2\right).
\end{equation}
Let $\delta=\arg\chi_2-\arg\chi_1$. The two cross terms contain $\cos(\delta-3\alpha)$ and $\cos(\delta+3\alpha)$, whose mean is $\cos\delta\cos3\alpha$. With $I_1$ and $I_2$ the separate intensities without an analyser,
\begin{equation}
I=I_1+I_2+2\sqrt{I_1I_2}\,\cos\delta\,\cos3\alpha .
\end{equation}
For layers of the same material under the same conditions $\delta=0$, and
\begin{equation}
I=I_1+I_2+2\sqrt{I_1I_2}\,\cos3\alpha .
\end{equation}

\textbf{Student.} Would a circular pump give the same factor if $\delta$ were not zero?

\textbf{Lecturer.} No. A pump $\mathbf e_+$ drives the combination $P_x+iP_y$ alone, so the interference factor is $\cos(3\alpha+\delta)$. For $\mathbf e_-$ it is $\cos(3\alpha-\delta)$. All of them reduce to $\cos3\alpha$ at $\delta=0$.

\textbf{Student.} I use a parallel analyser. Can I put my parallel readings into the formula?

\textbf{Lecturer.} Not at an arbitrary $\theta$, because the formula needs the intensities without an analyser, and a parallel reading contains only the part along $\mathbf e$. For $\delta=0$, add the signed amplitudes:
\begin{equation}
I_\parallel=\left[\sqrt{I_1}\cos3\theta+\sqrt{I_2}\cos3(\theta-\alpha)\right]^2=I\cos^2(3\theta-\psi),
\end{equation}
where $\sqrt I\,e^{i\psi}=\sqrt{I_1}+\sqrt{I_2}\,e^{3i\alpha}$. The squared modulus of this definition gives the same $I$ as before. The stack thus has six lobes again, turned as a whole, and their height obeys the twist formula. For $I_1=I_2=I_0$,
\begin{equation}
I_\parallel=4I_0\cos^2\frac{3\alpha}{2}\,\cos^2 3\left(\theta-\frac{\alpha}{2}\right).
\end{equation}

\subsection*{Few-layer flakes, with numbers}

\textbf{Student.} My flakes are not single layers. One has three and the other has five.

\textbf{Lecturer.} Then we need their stacking. Assume that within each flake every layer is turned by $\pi/3$ relative to the one below, and that all layers have the same $\chi$. Layer $j$ then contributes the factor $e^{\pm3i(\varphi+j\pi/3)}=(-1)^je^{\pm3i\varphi}$, and
\begin{equation}
\sum_{j=0}^{N-1}(-1)^j=\begin{cases}1,&N\ \text{odd},\\0,&N\ \text{even}.\end{cases}
\end{equation}
An even flake is dark in this model. An odd flake radiates like one layer with the orientation of its bottom layer. Your two flakes must therefore give equal signals.

\textbf{Student.} Suppose each gives 1500 counts in a fixed exposure without an analyser. Their lobes are displaced by 14 degrees. What will the stack give?

\textbf{Lecturer.} If the arrows of the two bottom layers are also 14 degrees apart, then $\alpha$ is that angle and
\begin{equation}
I=4I_0\cos^2\frac{3\alpha}{2}=5229\ \text{counts}.
\end{equation}

\textbf{Student.} But you said that the lobes do not show the arrow. Why should I believe that value of $\alpha$?

\textbf{Lecturer.} You should keep both possibilities. If one arrow is reversed, replace $\alpha$ by $\alpha+\pi/3$. The cosine becomes a sine up to sign, and
\begin{equation}
I'=4I_0\sin^2\frac{3\alpha}{2}=770.6\ \text{counts}.
\end{equation}
The first value is above the signal of a single flake, and the second is below it. One exposure of the stack, with the same pump and detector, decides between them.

\textbf{Student.} Can the lobes of the stack confirm the decision?

\textbf{Lecturer.} Yes. Measured from the arrow of the first flake, a lobe lies at $\alpha/2$, which is 7.00 degrees in the first case. In the second case it lies at $\alpha/2+\pi/6$, which is 37.0 degrees. The lobes repeat every $\pi/3$, so the two patterns are displaced by half a period: the maxima of one lie on the zeros of the other.